# Coupled mode-space equations and the condition for mode decoupling

An electron crossing a thin semiconductor film under a gate is confined across the film and free to move along it. The gate raises a barrier along the channel and also pushes the electron towards one surface, so the shape of its transverse standing wave changes along the way. If the shape did not change, each transverse mode would have its own one-dimensional scattering problem. The question is what happens when it does change, and for which potentials the one-dimensional picture holds without approximation.

Let \(x\) run along the channel and \(z\) across a film of constant thickness \(t\), with hard walls at \(z=0\) and \(z=t\). The film is uniform along \(y\), where the motion is a plane wave that adds a constant energy; this constant is set to zero. The effective masses \(m_x\) and \(m_z\) are constant, and the inverse-mass tensor has no off-diagonal elements. With \(c_x=\hbar^2/2m_x\) and \(c_z=\hbar^2/2m_z\),
\[
H=-c_x\partial_x^2+h(x),\qquad h(x)=-c_z\partial_z^2+V(x,z).
\]
The real potential \(V\) is taken to be bounded and continuous, with two bounded and continuous \(x\)-derivatives. At each \(x\) the local modes satisfy
\[
h(x)\,\xi_n(z;x)=E_n(x)\,\xi_n(z;x),\qquad \langle\xi_m|\xi_n\rangle=\delta_{mn},
\]
where brackets denote integration over \(z\) alone. The modes are real and form a complete set on the film, as the eigenfunctions of such a Sturm–Liouville problem do.

The derivation differentiates the modes with respect to \(x\), so their smoothness matters. Let \(u(z;x,E)\) solve \(-c_zu''+Vu=Eu\), primes here meaning \(z\)-derivatives, with \(u(0)=0\) and \(u'(0)=1\). Every eigenfunction is a multiple of such a \(u\), so no level is degenerate. The levels are the roots of \(u(t;x,E)=0\). Differentiating the equation with respect to \(E\) gives, for \(v=\partial_Eu\), \(-c_zv''+Vv=Ev+u\). Multiply this by \(u\), subtract \(v\) times the original equation, and integrate:
\[
-c_z\,[v'u-u'v]_0^t=\int_0^t u^2\,dz .
\]
At \(z=0\) both \(u\) and \(v\) vanish, and at a level \(u(t)=0\). Hence \(c_zu'(t)v(t)=\int u^2dz>0\), so \(\partial_Eu(t)\neq0\). The implicit function theorem then makes \(E_n(x)\) twice differentiable, and \(\xi_n=u/\|u\|\) inherits this smoothness with a definite sign.

Expand the wave function as \(\Psi(x,z)=\sum_n\varphi_n(x)\xi_n(z;x)\), for states regular enough that the series can be differentiated term by term. The product rule gives
\[
\partial_x^2\Psi=\sum_n\left(\varphi_n''\xi_n+2\varphi_n'\,\partial_x\xi_n+\varphi_n\,\partial_x^2\xi_n\right),
\]
where primes on \(\varphi_n\) are \(x\)-derivatives. Insert this in \(H\Psi=E\Psi\), multiply by \(\xi_m\) and integrate over \(z\). With
\[
a_{mn}=\langle\xi_m|\partial_x\xi_n\rangle,\qquad b_{mn}=\langle\xi_m|\partial_x^2\xi_n\rangle,
\]
the result is the set of coupled mode-space equations,
\[
-c_x\Big[\varphi_m''+2\sum_na_{mn}\varphi_n'+\sum_nb_{mn}\varphi_n\Big]+E_m\varphi_m=E\varphi_m .
\]
The local subband energy \(E_m(x)\) acts as a potential for mode \(m\). The other terms arise because the basis itself changes along the channel.

The two coupling matrices are related. Differentiating \(\langle\xi_m|\xi_n\rangle=\delta_{mn}\) gives \(a_{nm}+a_{mn}=0\), so \(a\) is antisymmetric with zero diagonal. Differentiating \(a_{mn}\) and inserting the complete set gives
\[
a_{mn}'=\langle\partial_x\xi_m|\partial_x\xi_n\rangle+b_{mn},
\]
\[
\langle\partial_x\xi_m|\partial_x\xi_n\rangle=\sum_ka_{km}a_{kn}=-\sum_ka_{mk}a_{kn}.
\]
Therefore \(b=a'+a^2\). Since \((d/dx+a)^2\varphi=\varphi''+2a\varphi'+(a'+a^2)\varphi\), the equations take the compact form
\[
\left[-c_x\left(\frac{d}{dx}+a\right)^2+\mathrm{diag}(E_n)\right]\varphi=E\varphi .
\]
If only \(M\) modes are kept, projection still requires the full \(b_{mn}\), so the intermediate sum in \(a^2\) runs over all modes, not over the \(M\) retained ones. The diagonal element is \(b_{nn}=-\sum_ka_{kn}^2\). It adds the non-negative energy \(c_x\sum_ka_{kn}^2\) to mode \(n\), the kinetic cost of changing the transverse shape.

To connect \(a\) with the potential, differentiate the eigenvalue equation of \(h\):
\[
(\partial_xV)\xi_n+h\,\partial_x\xi_n=E_n'\xi_n+E_n\,\partial_x\xi_n .
\]
Project on \(\xi_m\). Because the walls are fixed, \(\partial_x\xi_n\) also vanishes on them, so \(h\) may act to the left and give \(E_m\). Thus
\[
\langle\xi_m|\partial_xV|\xi_n\rangle+E_ma_{mn}=E_n'\delta_{mn}+E_na_{mn}.
\]
For \(m=n\) this is \(E_n'=\langle\xi_n|\partial_xV|\xi_n\rangle\), and for \(m\neq n\)
\[
a_{mn}=\frac{\langle\xi_m|\partial_xV|\xi_n\rangle}{E_n-E_m}.
\]
A force along \(x\) that varies across the film mixes the modes; a force uniform across the film does not.

Two modes are called decoupled when the operator linking them, \(-c_x(2a_{mn}\,d/dx+b_{mn})\), vanishes on every amplitude. Acting on \(\varphi=1\), it shows that \(b_{mn}=0\); acting on \(\varphi=x\), it then shows that \(a_{mn}=0\). A cancellation for one particular wave does not count. With this definition, the following three statements are equivalent:

(i) \(V(x,z)=U(x)+W(z)\);

(ii) all modes are decoupled from one another at every \(x\);

(iii) one single mode is decoupled from all the others at every \(x\).

The step from (i) to (ii) is short. Here \(\partial_xV=U'(x)\) does not depend on \(z\), so orthogonality makes every off-diagonal matrix element vanish. Then \(a=0\) and \(b=a'+a^2=0\). The modes are fixed eigenfunctions of \(-c_z\partial_z^2+W\) with constant energies \(\varepsilon_n\), and
\[
-c_x\varphi_n''+[U(x)+\varepsilon_n]\varphi_n=E\varphi_n .
\]
Statement (ii) contains (iii). For the return from (iii) to (i), multiply the formula for \(a_{kn}\) by its denominator, square, and sum over \(k\). Completeness turns the sum into a norm from which the term \(k=n\) is missing:
\[
\sum_ka_{kn}^2(E_n-E_k)^2=\langle\xi_n|(\partial_xV)^2|\xi_n\rangle-\langle\xi_n|\partial_xV|\xi_n\rangle^2 .
\]
The right side is the variance of the longitudinal force over the probability density of mode \(n\). If the mode is decoupled, the left side is zero. A zero variance means
\[
\partial_xV(x,z)=E_n'(x)\quad\text{wherever }\xi_n(z;x)\neq0 .
\]
The zeros of \(\xi_n\) are isolated, because a solution whose value and slope both vanish at one point is zero everywhere. Continuity of \(\partial_xV\) carries the equality across them to the whole film. Integration from a reference point \(x_0\) gives
\[
V(x,z)=[E_n(x)-E_n(x_0)]+V(x_0,z),
\]
which is the form (i). This completes the proof.

Separation here means a sum. A product \(g(x)w(z)\) has the force \(g'(x)w(z)\), which varies across the film unless \(g\) or \(w\) is constant. Decoupling of a single pair also proves nothing. If \(V\) is even about the middle of the film, even and odd modes do not mix, but modes of equal parity can. For \(V=q\,g(x)(z-t/2)^2\) with \(q=0.04\) eV/nm\(^2\), and with the film and Gaussian \(g\) of the example below, \(|a_{12}|\) is zero to rounding at \(x=-3\) nm while \(|a_{13}|=0.041\) nm\(^{-1}\).

One may ask whether another basis could decouple a potential that is not a sum. Take any complete set of real orthonormal functions \(\chi_n(z;x)\) that vanish at the walls and are smooth in \(x\), with \(a\) and \(b\) now built from them. The linking operator gains the term \(\langle\chi_m|h|\chi_n\rangle\). Acting on \(\varphi=1\), its vanishing gives \(\langle\chi_m|h|\chi_n\rangle=c_xb_{mn}\); acting on \(\varphi=x\), it then gives \(a_{mn}=0\). Consequently \(\partial_x\chi_n=\sum_ma_{mn}\chi_m=0\), the functions are fixed, \(b=0\), and \(h(x)\) is diagonal in them at every \(x\). They are therefore local modes with \(a=0\), and (i) follows again. Within this class of bases the coupling cannot be transformed away.

The constant-mass assumption is needed as well. If \(1/m_x=w(z)\) varies across the film, a separable potential leaves the coupling \(-(\hbar^2/2)\langle\xi_m|w|\xi_n\rangle\varphi_n''\). Were all its off-diagonal elements zero, \(w\xi_n\) would be a multiple of \(\xi_n\), and \(w\) would be constant by the argument about zeros. If the tensor has an element \(w_{xz}\), the kinetic energy contains \(-\hbar^2w_{xz}\partial_x\partial_z\) and the coupling is \(-\hbar^2w_{xz}\langle\xi_m|\partial_z\xi_n\rangle\varphi_n'\). Its diagonal element vanishes, since \(\int\xi_n\partial_z\xi_n\,dz=\tfrac12[\xi_n^2]_0^t=0\). The off-diagonal ones cannot all vanish too, or \(\xi_n\) would be constant and hence zero.

An empty box 20 nm long and 5 nm thick, with \(m_x=0.19\,m_0\) and \(m_z=0.92\,m_0\), shows the size of these effects. In a basis of 16 by 8 sine functions, a linear variation of \(1/m_x\) by 40% of its mean across the film moves some of the ten lowest levels by up to 1.6 meV from their uncoupled values. A tilt \(w_{xz}=1/m_0\) moves them by up to 27 meV. In an empty film without end walls, the states \(e^{ikx}e^{-ik(w_{xz}/w_{zz})z}\sin(n\pi z/t)\) are exact, and the tilt only replaces \(1/m_x\) by \(1/m_x-w_{xz}^2/w_{zz}\), with \(w_{zz}=1/m_z\). That change of mass alone would move the ten box levels by up to 22 meV.

Two limits show how decoupling is approached. Suppose first that \(V=U(x)+W(z)+\lambda R(x,z)\) with small \(\lambda\). The off-diagonal force is \(\lambda\langle\xi_m|\partial_xR|\xi_n\rangle\), so \(a\) is of order \(\lambda\). An initially empty mode receives an amplitude of order \(\lambda\) and a flux of order \(\lambda^2\). The first-order effect within a mode comes from the shift of \(E_n(x)\), which uncoupled equations retain.

Suppose instead that \(V\) depends on \(x/L\) with large \(L\). Each \(x\)-derivative brings a factor \(1/L\), so \(a\sim1/L\) and \(b\sim1/L^2\). The leading coupling energy is about \(2c_x|a_{mn}|k\) for wave number \(k\). The modes are nearly independent when it is small beside \(|E_m-E_n|\). This is a condition of slow variation, and at finite \(L\) it does not make the coupling zero.

For a worked case take \(t=5\) nm with the two masses above, roughly those of the silicon valley pair whose heavy mass lies across the film, and
\[
V(x,z)=g(x)\left[U_0+f\left(z-\tfrac t2\right)\right],\qquad g(x)=e^{-(x/s)^2}.
\]
Here \(U_0=0.25\) eV, \(s=4\) nm, and \(f\) is the elementary charge times a field of 0.5 MV/cm, or 0.05 eV/nm. The barrier and the transverse field appear together under the gate, so the potential is not a sum. The leads are field-free, with
\[
E_1=c_z\left(\frac{\pi}{t}\right)^2=\frac{0.0381}{0.92}\left(\frac{\pi}{5}\right)^2\ \text{eV}=0.0163\ \text{eV}
\]
and \(E_2=0.0654\) eV. At the gate centre the first two subbands lie at 0.2348 and 0.3187 eV. The first is below \(U_0\) because the field lets the electron settle on the low side of the film.

At \(x=-3\) nm, \(g'=(6/16)e^{-9/16}=0.214\) nm\(^{-1}\), and the part of the force that varies across the film has slope \(fg'=0.0107\) eV/nm\(^2\). The variance of the force in mode 1 is \(6.66\times10^{-5}\) eV\(^2\)/nm\(^2\). Dividing its square root, 0.00816 eV/nm, by the slope gives a transverse spread of 0.76 nm. The sum over couplings, with \(a\) obtained by differentiating the modes numerically, agrees with the variance to about 0.01%.

At the same point \(|a_{21}|=0.1245\) and \(|a_{31}|=0.0119\) nm\(^{-1}\). Their squares add to 0.0156 nm\(^{-2}\), close to the computed \(-b_{11}=0.0157\) nm\(^{-2}\). With \(c_x=0.0381/0.19=0.2005\) eV nm\(^2\), the change of shape costs mode 1 about 3 meV there.

The coupling to mode 2 is much larger. At \(E=0.30\) eV the lead wave number of mode 1 is \(\sqrt{(0.30-0.0163)/0.2005}=1.19\) nm\(^{-1}\), and \(2c_x|a_{21}|k=0.059\) eV. This somewhat overstates the coupling, since \(k\) falls on the barrier. It is nevertheless comparable with the spacing of the first two subbands, 0.049 eV in the leads and 0.084 eV at the gate centre, so this gate does not vary slowly.

Let \(T_{mn}\) be the flux transmitted past the gate into mode \(m\) per unit flux incident in mode \(n\), and let the total be its sum over all open \(m\) and \(n\). In the table, "coupled" is the solution on the full two-dimensional grid, and "uncoupled" keeps \(E_n(x)\) but sets \(a=b=0\).

| \(E\) (eV) | \(T_{11}\) coupled | \(T_{21}\) coupled | Total coupled | \(T_{11}\) uncoupled | Total uncoupled |
|---|---|---|---|---|---|
| 0.20 | 0.062 | 0.020 | 0.108 | 0.107 | 0.107 |
| 0.24 | 0.299 | 0.143 | 0.626 | 0.612 | 0.622 |
| 0.30 | 0.284 | 0.420 | 1.266 | 0.983 | 1.265 |

The coupled mode equations with all 20 transverse modes reproduce the full-grid transmissions to within \(6\times10^{-5}\). Both calculations use the same transverse grid and the same 0.05 nm step, so this tests the mode equations and not the convergence of the grid. As a control, let the transverse field be uniform along the whole channel, \(V=U_0g(x)+f(z-t/2)\), which is a sum. At 0.22 eV the mode mixing is then zero to rounding, and \(T_{11}=0.331\) agrees with direct integration of the one-dimensional equation.

Without coupling, \(T_{11}\) is too large by a factor of 1.7 at 0.20 eV and 3.5 at 0.30 eV. At the higher energy, an electron incident in mode 1 is more likely to be transmitted into mode 2 than into mode 1. Widening the gate reduces the mixing only slowly: at 0.30 eV, \(s=8\) and 16 nm give \(T_{11}=0.70\) and 0.86, against 1.00 uncoupled, and \(T_{21}=0.10\) and 0.06. The total transmission, by contrast, changes by less than 1% of its value at all three energies. At these energies and for this symmetric gate, uncoupled modes thus give a good total but a wrong distribution. The agreement worsens in deep tunnelling, where the uncoupled total is too large by 1.5% at 0.16 eV, 7% at 0.12 eV and 18% at 0.08 eV. The total is what enters the conductance when each lead fills its modes according to energy alone.

Few modes suffice here. At 0.30 eV, one mode with its \(b_{11}\) gives \(T_{11}=0.984\), two coupled modes give 0.273, three give 0.283, and five agree with the full set to the digits shown. The transfer is mainly between the first two modes, as the ratio of \(|a_{21}|\) to \(|a_{31}|\) suggests.

These parameters are in the range of a thin silicon film between SiO\(_2\) layers, with a short barrier, 6.7 nm wide at half height. Real devices break several assumptions, sized here with rough inputs:

- **Other valleys.** At 300 K and a source doping of \(10^{20}\) cm\(^{-3}\), the source is degenerate, with its Fermi level 94 meV above the first subband. About 53% of its electrons occupy the other valleys, which the table omits. A device current needs a separate calculation for them.
- **Scattering.** A mobility of 200 cm\(^2\)/Vs implies a free path of about 14 nm at 0.24 eV, only twice the barrier width. Scattering is therefore not negligible, and it can also transfer electrons between modes.
- **Walls and bands.** For an oxide barrier of 3.1 eV and an oxide mass of \(0.5\,m_0\), penetration lowers the first level from 16.3 to 15.3 meV. It also makes the mass depend on \(z\), outside the theorem's conditions. Nonparabolicity of 0.5 eV\(^{-1}\) raises the lead wave number at 0.30 eV by 7%, or by 8% if the confinement energy is included in the nonparabolic relation. Surface roughness moves the walls and is likewise excluded.
- **Leakage.** The tunnelling exponential through 1.5 nm of oxide is about \(5\times10^{-9}\). With a gap of 1.1 eV, the valence edge under the gate stays 0.7 eV below the source conduction edge, so band-to-band tunnelling is closed at zero drain bias.
- **Channel charge.** Filling the local subbands at the gate centre in equilibrium gives a density of \(4\times10^{10}\) cm\(^{-2}\) and a field of 0.003 MV/cm, small beside the imposed 0.5 MV/cm. This rough estimate leaves out electrons that tunnel into the barrier from the leads. Counting them with uncoupled modes raises the density to about \(1.3\times10^{11}\) cm\(^{-2}\) and the field to about 0.01 MV/cm, which is still small at the gate centre. On the flanks, where the mode coupling is strongest, it is not small. The same count gives about \(2\times10^{12}\) cm\(^{-2}\) at \(|x|=3\) nm and \(7\times10^{12}\) cm\(^{-2}\) at \(|x|=4\) nm. Uncompensated sheets of these densities would carry fields of about 0.17 and 0.5 MV/cm, against imposed fields of 0.28 and 0.18 MV/cm there. How much of this charge the donors compensate depends on the doping profile, so a real device needs a self-consistent potential.
- **Electrostatics.** The chosen \(V\) is not a solution of Laplace's equation. At the gate centre and mid-film its curvature along \(x\) is \(-2U_0/s^2=-0.031\) eV/nm\(^2\), which in silicon requires a negative charge of about \(2\times10^{19}\) elementary charges per cm\(^3\), far more than the electrons above supply. A charge-free potential with the same barrier and transverse field at mid-film also curves across the film. At 0.30 eV it gives \(T_{11}=0.45\) and \(T_{21}=0.26\) instead of 0.28 and 0.42. Strong mode mixing remains, but the preference for mode 2 belongs to the chosen \(V\).

The transmissions are therefore those of a prescribed potential in a one-valley, ballistic effective-mass model. The numerical output lists the remaining values.

## Calculated quantities

```
Film thickness 5.0 nm; masses x 0.19, z 0.92 m0
Barrier U0 0.25 eV; gate field 0.5 MV/cm
Gaussian width 4.0 nm; full width at half height 6.66 nm
Lead subbands 1-4 (eV): [0.0163 0.0654 0.1471 0.2616]
Gate-centre subbands 1-4 (eV): [0.2348 0.3187 0.4037 0.5161]
Highest value of subband 1 along x: 0.2348 eV
At x = -3.0 nm: a_21 0.1245, a_31 0.0119 1/nm (moduli)
  b_11 -0.01566 1/nm^2
  variance of dV/dx, mode 1: 6.6576e-05 eV^2/nm^2
  weighted coupling sum:     6.6568e-05 eV^2/nm^2
Largest |a_21| along x: 0.1354 1/nm
Even potential: |a_12| 2.0e-15, |a_13| 0.0407 1/nm
Separable V, E = 0.22 eV: largest mode mixing 8.4e-29
  T11 full grid 0.3307, one-dimensional 0.3307
Gate potential, transmission from mode 1 (T11, T21) and total:
 E = 0.20 eV, open modes 3
  full grid T11 0.0615 T21 0.0199 total 0.1082
  coupled   T11 0.0615 T21 0.0199 total 0.1082
  uncoupled T11 0.1067 T21 0.0000 total 0.1074
 E = 0.24 eV, open modes 3
  full grid T11 0.2985 T21 0.1426 total 0.6256
  coupled   T11 0.2985 T21 0.1426 total 0.6256
  uncoupled T11 0.6119 T21 0.0000 total 0.6222
 E = 0.30 eV, open modes 4
  full grid T11 0.2836 T21 0.4198 total 1.2659
  coupled   T11 0.2837 T21 0.4197 total 1.2659
  uncoupled T11 0.9826 T21 0.0000 total 1.2652
Largest full-grid/coupled difference: 6.0e-05
Truncated coupled sets at E = 0.30 eV:
  1 modes: T11 0.9836, all exits from mode 1 0.9836
  2 modes: T11 0.2732, all exits from mode 1 0.7534
  3 modes: T11 0.2833, all exits from mode 1 0.7524
  5 modes: T11 0.2837, all exits from mode 1 0.7525
  8 modes: T11 0.2837, all exits from mode 1 0.7525
Box 20 nm long, largest shift of 10 lowest levels:
  1/mx varying by 40% across film: 1.593 meV
  tilted tensor, xz element 1.0/m0: 26.805 meV
Neglected effects (rough inputs):
  SiO2 barrier 3.1 eV, mass 0.5 m0: E1 16.35 -> 15.29 meV
  1.5 nm SiO2: tunnelling factor 5.1e-09
  nonparabolicity 0.5/eV: k at 0.30 eV times 1.069
  kT at 300 K 25.9 meV; source doping 1e+20 cm^-3
  source Fermi level above subband 1: 93.7 meV
  share of source electrons in other valleys: 0.53
  channel density 3.93e+10 cm^-2, its field 0.0030 MV/cm
  mobility 200 cm2/Vs: free path 13.9 nm at 0.24 eV
  band-to-band window with gap 1.1 eV: -0.725 eV (negative: closed)
```
